# Disproportionation energy of two nickelate sites with one e_g electron each: a numerical check

```python
"""
Result under test: for two cubic sites with one e_g electron each,
    D = E(e_g^0) + E(e_g^2, triplet) - 2 E(e_g^1) = U - 3 J.
U  : screened repulsion of two electrons in the same real e_g orbital
J  : screened exchange integral between the two real e_g orbitals
U' : screened repulsion between different e_g orbitals
Integrals K[a,b,c,d] = (ab|cd) use charge-density order.
The independent road diagonalizes all two-electron states of the pair,
with integrals of cubic model orbitals; only U and J are matched.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import eval_legendre
from pyscf import gto

U, J = 1.8, 0.7                     # eV, given
distance_nm = 0.38                 # rough Ni-Ni distance
hopping = 0.4                      # eV, rough
splitting = 0.1                    # eV, rough e_g level splitting
breathing = 0.2                    # eV, rough site-energy difference
permittivity = 10.0                # rough background value
temperature = 300.0                # K
field_MV_cm = 1.0                  # rough device field
hartree_eV = const.physical_constants["Hartree energy in eV"][0]


def model_integrals(elongation=1.0):
    """Bare Coulomb integrals (eV) of d orbitals with six ligand tails."""
    r = 10 * distance_nm / 2       # angstrom
    rz = r * elongation
    ligands = [(r, 0, 0), (-r, 0, 0), (0, r, 0),
               (0, -r, 0), (0, 0, rz), (0, 0, -rz)]
    atoms = [("H1", (0, 0, 0))] + [("H2", xyz) for xyz in ligands]
    mol = gto.M(atom=atoms, unit="Angstrom", spin=1, verbose=0,
                basis={"H1": [[2, [2.0, 1.0]]],
                       "H2": [[0, [0.3, 1.0]]]})
    orbitals = np.zeros((11, 2))
    orbitals[2, 0] = 1.0           # 3z2-r2
    orbitals[4, 1] = 1.0           # x2-y2
    orbitals[5:, 0] = -0.5 * np.array([-1, -1, -1, -1, 2, 2]) / np.sqrt(12)
    orbitals[5:, 1] = -0.5 * np.array([1, 1, -1, -1, 0, 0]) / 2
    overlap = orbitals.T @ mol.intor("int1e_ovlp") @ orbitals
    assert abs(overlap[0, 1]) < 1e-10
    orbitals /= np.sqrt(np.diag(overlap))
    eri = mol.intor("int2e").reshape(11, 11, 11, 11)
    return hartree_eV * np.einsum("ia,jb,kc,ld,ijkl->abcd", orbitals,
                                  orbitals, orbitals, orbitals, eri,
                                  optimize=True)


def screened_integrals(bare, u_value, j_value):
    """Scaled Coulomb term plus a constant, on one site only, fit to U and J."""
    scale = j_value / bare[0, 1, 0, 1]
    shift = u_value - scale * bare[0, 0, 0, 0]
    unit = np.eye(2)
    tensor = scale * bare + shift * np.einsum("ab,cd->abcd", unit, unit)
    return tensor, scale, shift


spin_orbitals = list(itertools.product(range(2), range(2), range(2)))
pairs = list(itertools.combinations(range(8), 2))
same_site = np.array([spin_orbitals[p][0] == spin_orbitals[q][0]
                      for p, q in pairs])
antisymmetrizer = np.zeros((64, 28))
for column, (p, q) in enumerate(pairs):
    antisymmetrizer[8 * p + q, column] = 1 / np.sqrt(2)
    antisymmetrizer[8 * q + p, column] = -1 / np.sqrt(2)


def pair_hamiltonian(tensor, t=0.0, split=0.0, offset=0.0, intersite=0.0):
    """Two electrons on two sites; orbital 0 alone hops along the bond."""
    one = np.zeros((8, 8))
    two = np.zeros((8, 8, 8, 8))
    for p, (site, orb, spin) in enumerate(spin_orbitals):
        one[p, p] = split * (orb - 0.5) + offset * (site - 0.5)
        for q, (site2, orb2, spin2) in enumerate(spin_orbitals):
            if site != site2 and orb == orb2 == 0 and spin == spin2:
                one[p, q] = -t
            if site != site2:
                two[p, q, p, q] += intersite
                continue
            for r, (site3, orb3, spin3) in enumerate(spin_orbitals):
                if site3 != site or spin3 != spin:
                    continue
                for s, (site4, orb4, spin4) in enumerate(spin_orbitals):
                    if site4 == site and spin4 == spin2:
                        two[p, q, r, s] += tensor[orb, orb3, orb2, orb4]
    full = np.kron(one, np.eye(8)) + np.kron(np.eye(8), one)
    full += two.reshape(64, 64)
    return antisymmetrizer.T @ full @ antisymmetrizer


def transfer_energy(hamiltonian):
    """Lowest doubly occupied site minus lowest singly occupied pair."""
    double = hamiltonian[np.ix_(same_site, same_site)]
    single = hamiltonian[np.ix_(~same_site, ~same_site)]
    return np.linalg.eigvalsh(double)[0] - np.linalg.eigvalsh(single)[0]


# Cubic relation, and a tetragonal control in which it must fail
bare = model_integrals()
bare_U, bare_Up, bare_J = bare[0, 0, 0, 0], bare[0, 0, 1, 1], bare[0, 1, 0, 1]
assert abs(bare_U - bare[1, 1, 1, 1]) < 1e-6
assert abs(bare_U - bare_Up - 2 * bare_J) < 1e-6
assert abs(bare[0, 0, 0, 1]) < 1e-6 and abs(bare[1, 1, 0, 1]) < 1e-6
assert bare_Up - bare_J > 0
long_z = model_integrals(1.10)
tetragonal_error = ((long_z[0, 0, 0, 0] + long_z[1, 1, 1, 1]) / 2
                    - long_z[0, 0, 1, 1] - 2 * long_z[0, 1, 0, 1])
assert abs(tetragonal_error) > 1e-3

# Multiplets and the main result
K, scale, shift = screened_integrals(bare, U, J)
H = pair_hamiltonian(K)
levels = np.linalg.eigvalsh(H[np.ix_(same_site, same_site)])
expected = [U - 3 * J] * 6 + [U - J] * 4 + [U + J] * 2
assert np.allclose(levels, expected, atol=1e-6)
D = transfer_energy(H)
assert abs(D - (U - 3 * J)) < 1e-6
assert abs(D + 0.3) < 1e-6
K_zero = screened_integrals(bare, U, U / 3)[0]
D_zero = transfer_energy(pair_hamiltonian(K_zero))
assert abs(D_zero) < 1e-6

# Slater-integral convention, by quadrature over two unit spheres
F0 = U
F2 = 14 * J / 1.625
F4 = 0.625 * F2
nodes, weights = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(16) / 16
z, angle = [g.ravel() for g in np.meshgrid(nodes, phi, indexing="ij")]
area = np.repeat(weights, 16) * 2 * np.pi / 16
rho = np.sqrt(1 - z**2)
points = np.array([rho * np.cos(angle), rho * np.sin(angle), z]).T
harmonics = np.array([np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1),
                      np.sqrt(15 / (16 * np.pi))
                      * (points[:, 0]**2 - points[:, 1]**2)])
density = np.einsum("ag,bg,g->abg", harmonics, harmonics, area)
cosine = points @ points.T
kernel = F0 + F2 * eval_legendre(2, cosine) + F4 * eval_legendre(4, cosine)
K_slater = np.einsum("abg,gh,cdh->abcd", density, kernel, density,
                     optimize=True)
D_slater = transfer_energy(pair_hamiltonian(K_slater))
assert abs(D_slater - (F0 - 8 * F2 / 49 - F4 / 49)) < 1e-8
assert D_slater > 0

# Effects left out of the atomic limit
D_split = transfer_energy(pair_hamiltonian(K, split=splitting))
D_breath = transfer_energy(pair_hamiltonian(K, offset=breathing))
V = const.e / (4 * np.pi * const.epsilon_0 * permittivity
               * distance_nm * 1e-9)
D_intersite = transfer_energy(pair_hamiltonian(K, intersite=V))
assert abs(D_split - (U - 3 * J + splitting)) < 1e-6
assert abs(D_breath - (U - 3 * J - breathing)) < 1e-6
assert abs(D_intersite - (U - 3 * J - V)) < 1e-6

energies, states = np.linalg.eigh(pair_hamiltonian(K, t=hopping))
weight = np.sum(states[same_site, 0]**2)
root = np.sqrt(D**2 / 4 + hopping**2)
assert abs(energies[0] - (D / 2 - root)) < 1e-6
assert abs(weight - 0.5 * (1 - D / (2 * root))) < 1e-6
degeneracy = int(np.sum(energies - energies[0] < 1e-6))
assert degeneracy == 6

kT = const.k * temperature / const.e
all_levels, all_states = np.linalg.eigh(H)
boltzmann = np.exp(-(all_levels - all_levels[0]) / kT)
site_weight = np.sum(all_states[same_site]**2, axis=0)
thermal = np.sum(boltzmann * site_weight) / np.sum(boltzmann)
double_sum = (6 * np.exp(-(U - 3 * J) / kT) + 4 * np.exp(-(U - J) / kT)
              + 2 * np.exp(-(U + J) / kT))
assert abs(thermal - double_sum / (double_sum + 16)) < 1e-8

drop = field_MV_cm * 1e8 * distance_nm * 1e-9     # eV for one electron
field_limit = -D / (distance_nm * 1e-9) / 1e8     # MV/cm
# At the limiting field the unfavourable pattern has lost its advantage
H_limit = pair_hamiltonian(K, offset=field_limit * 1e8 * distance_nm * 1e-9)
upper_site = np.array([spin_orbitals[p][0] == spin_orbitals[q][0] == 1
                       for p, q in pairs])
upper = np.linalg.eigvalsh(H_limit[np.ix_(upper_site, upper_site)])[0]
single = np.linalg.eigvalsh(H_limit[np.ix_(~same_site, ~same_site)])[0]
assert abs(upper - single) < 1e-6

print(f"Input U = {U:.1f} eV, J = {J:.1f} eV")
print(f"Interorbital repulsion U' = {K[0, 0, 1, 1]:.3f} eV")
print(f"Invariant-density integral (s|s) = {K[0,0,0,0]-K[0,1,0,1]:.3f} eV")
print(f"Triplet interaction energy = {levels[0]:.3f} eV")
print(f"Twofold singlet level = {levels[6]:.3f} eV")
print(f"Highest singlet level = {levels[10]:.3f} eV")
print(f"Disproportionation energy D = {D:.3f} eV per pair")
print(f"Disproportionation energy = {D / 2:.3f} eV per site")
print(f"J at which D changes sign = {U / 3:.3f} eV")
print(f"Model orbitals, bare U = {bare_U:.3f} eV")
print(f"Model orbitals, bare U' = {bare_Up:.3f} eV")
print(f"Model orbitals, bare J = {bare_J:.3f} eV")
print(f"Model orbitals, bare U'-J = {bare_Up - bare_J:.3f} eV")
print(f"Screening model: Coulomb scale factor = {scale:.4f}")
print(f"Screening model: added on-site constant = {shift:.3f} eV")
print(f"Tetragonal control, U-U'-2J = {tetragonal_error:.4f} eV")
print(f"Slater convention: F0 = {F0:.3f}, F2 = {F2:.3f}, F4 = {F4:.3f} eV")
print(f"Slater convention: e_g U = {K_slater[0, 0, 0, 0]:.3f} eV")
print(f"Slater convention: e_g J = {K_slater[0, 1, 0, 1]:.3f} eV")
print(f"Slater convention: D = {D_slater:.3f} eV")
print(f"Rough Ni-Ni distance = {distance_nm:.2f} nm")
print(f"e_g splitting {splitting:.1f} eV: D becomes {D_split:.3f} eV")
print(f"Breathing offset {breathing:.1f} eV: D becomes {D_breath:.3f} eV")
print(f"Background relative permittivity = {permittivity:.0f}")
print(f"Intersite repulsion V = {V:.3f} eV")
print(f"With V alone: D becomes {D_intersite:.3f} eV")
print(f"Hopping = {hopping:.1f} eV")
print(f"With hopping: ground energy = {energies[0]:.3f} eV")
print(f"With hopping: disproportionated weight = {weight:.3f}")
print(f"With hopping: ground degeneracy = {degeneracy}")
print(f"With hopping: next level = {energies[degeneracy]:.3f} eV")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"Thermal disproportionated weight, no hopping = {thermal:.6f}")
print(f"Field {field_MV_cm:.1f} MV/cm: energy drop = {drop:.3f} eV")
print(f"Field removing advantage of one pattern = {field_limit:.2f} MV/cm")
print("success")
```

Output:

```
Input U = 1.8 eV, J = 0.7 eV
Interorbital repulsion U' = 0.400 eV
Invariant-density integral (s|s) = 1.100 eV
Triplet interaction energy = -0.300 eV
Twofold singlet level = 1.100 eV
Highest singlet level = 2.500 eV
Disproportionation energy D = -0.300 eV per pair
Disproportionation energy = -0.150 eV per site
J at which D changes sign = 0.600 eV
Model orbitals, bare U = 21.985 eV
Model orbitals, bare U' = 19.605 eV
Model orbitals, bare J = 1.190 eV
Model orbitals, bare U'-J = 18.415 eV
Screening model: Coulomb scale factor = 0.5883
Screening model: added on-site constant = -11.133 eV
Tetragonal control, U-U'-2J = 0.0844 eV
Slater convention: F0 = 1.800, F2 = 6.031, F4 = 3.769 eV
Slater convention: e_g U = 2.600 eV
Slater convention: e_g J = 0.621 eV
Slater convention: D = 0.738 eV
Rough Ni-Ni distance = 0.38 nm
e_g splitting 0.1 eV: D becomes -0.200 eV
Breathing offset 0.2 eV: D becomes -0.500 eV
Background relative permittivity = 10
Intersite repulsion V = 0.379 eV
With V alone: D becomes -0.679 eV
Hopping = 0.4 eV
With hopping: ground energy = -0.577 eV
With hopping: disproportionated weight = 0.676
With hopping: ground degeneracy = 6
With hopping: next level = -0.336 eV
Temperature = 300 K, kT = 0.0259 eV
Thermal disproportionated weight, no hopping = 0.999976
Field 1.0 MV/cm: energy drop = 0.038 eV
Field removing advantage of one pattern = 7.89 MV/cm
success
```
